# Why an ideal half-metal has no quadratic one-magnon resistivity

**Q:** I am considering a half-metallic ferromagnet as a conductor. In an ordinary ferromagnet I would fit a $T^2$ term and attribute it to magnons. Why should that term be missing here?

**A:** Start with what one magnon does to an electron's spin. Take a collinear, single-domain magnet without spin-orbit coupling. Local spins $\mathbf S_i$ couple to the electron spin $\mathbf s_i$ through

$$H_{sd}=-I\sum_i\mathbf S_i\cdot\mathbf s_i=-I\sum_i\left[S_i^zs_i^z+\tfrac12(S_i^+s_i^-+S_i^-s_i^+)\right].$$

The ground state has $S_i^z=S$. An up electron then has energy $-IS/2$ and a down electron $+IS/2$, so up is the majority spin and the splitting is $\Delta=IS$.

Each term in the bracket conserves total $S^z$. A magnon lowers the lattice's $S^z$ by one. Absorbing it raises the lattice spin by one, so the electron must go from up to down. Emitting one requires the electron to go from down to up. A majority electron cannot emit, because its spin cannot rise above $+1/2$. Every one-magnon collision therefore joins a majority state to a minority state.

In an ideal half-metal there are no minority states at the Fermi level. Let the nearest lie an energy $\delta$ away. What remains is to show that thermal energy cannot evade this gap with a mere power of $T$.

**Q:** Before the gap, show me where the ordinary $T^2$ comes from. How strong is the spin flip?

**A:** For few magnons, $S_i^+\simeq\sqrt{2S}\,a_i$. Expanding $a_i$ and the electron operators in plane waves over $N$ cells leaves one factor $N^{-1/2}$. The absorption amplitude and its square are

$$M=-\frac I2\sqrt{\frac{2S}{N}},\qquad |M|^2=\frac{I^2S}{2N}=\frac{\Delta^2}{2SN}.$$

Now let the electrons drift with velocity $\mathbf u$. I assume parabolic bands of equal mass $m$, equilibrium magnons and no umklapp. I also assume that impurities dominate, with one constant relaxation time for both spins. To first order in magnon collisions, the distribution is then a displaced Fermi function $f(\varepsilon-\phi)$, with $\phi=\hbar\mathbf k\cdot\mathbf u$.

Consider $\mathbf k\uparrow$ absorbing a magnon of wavevector $\mathbf q$ and energy $\omega$ to reach $\mathbf k'\downarrow$, where $\mathbf k'=\mathbf k+\mathbf q$. Since $f/(1-f)$ is a Boltzmann factor, the forward rate divided by the reverse rate is

$$\frac{f(1-f')n}{f'(1-f)(1+n)}=e^{\beta(\varepsilon'-\varepsilon-\omega)}e^{\beta(\phi-\phi')}=e^{\beta(\phi-\phi')},$$

with $\beta=1/kT$ and $n$ the Bose function. The net rate is thus $\beta\mathcal P(\phi-\phi')=-\beta\mathcal P\hbar\mathbf q\cdot\mathbf u$ to first order, where the equilibrium rate is

$$\mathcal P=\frac{2\pi}{\hbar}|M|^2f(1-f')n\,\delta(\varepsilon'-\varepsilon-\omega).$$

Each collision adds momentum $\hbar\mathbf q$. Averaging over directions replaces $(\mathbf q\cdot\hat{\mathbf u})^2$ by $q^2/3$, so the friction force per volume is $\eta u$ with

$$\eta=\frac{\beta\hbar^2}{3V}\sum_{\mathbf k,\mathbf q}q^2\mathcal P.$$

The field must supply $n_eeE=\eta u$ while the current is $J=n_eeu$. The magnon contribution is therefore $\rho=\eta/(n_e^2e^2)$, where $n_e$ is the carrier density.

**Q:** Where does the band structure enter that sum?

**A:** Through energy conservation. Measure $E$ from the majority band bottom and put $e_q=\hbar^2q^2/2m$. The collision requires

$$\frac{\hbar^2kq}{m}\cos\theta+e_q+\Delta=\omega .$$

Because $|\cos\theta|\le1$, the initial energy must satisfy

$$E\ge E_{\min}=\frac{(\Delta+e_q-\omega)^2}{4e_q}.$$

The angular integral of the delta function is $m/(\hbar^2kq)$. Using $k\,dk=m\,dE/\hbar^2$,

$$\sum_{\mathbf k}\delta(\cdots)\to\frac{V}{4\pi^2}\frac{m^2}{\hbar^4q}\int_{E_{\min}}^\infty dE .$$

Next, $f(E)-f(E+\omega)=f(E)[1-f(E+\omega)](1-e^{-\beta\omega})$, so

$$f(E)[1-f(E+\omega)]=(1+n)[f(E)-f(E+\omega)].$$

Call the integral of the last bracket above $E_{\min}$ the electron window $W_e$. With $\sum_{\mathbf q}\to V\int q^2dq/2\pi^2$ and cell volume $\Omega=V/N$, the numerical factors are $2\pi/(3\cdot2\cdot4\pi^2\cdot2\pi^2)=1/(24\pi^3)$. Hence

$$\rho=\frac{\Delta^2\Omega m^2\beta}{24\pi^3\hbar^3Sn_e^2e^2}\int q^3n(1+n)W_e\,dq. \tag{1}$$

If both Fermi surfaces exist and $q$ can connect them, $W_e\simeq\omega$. For $\omega=Dq^2$ we have $q^3dq=\omega\,d\omega/2D^2$. With $x=\beta\omega$ and $n(1+n)=-dn/dx$, integration by parts gives

$$\int_0^\infty x^2n(1+n)dx=2\int_0^\infty\frac{x\,dx}{e^x-1}=\frac{\pi^2}{3}.$$

The integral in (1) is therefore $\pi^2(kT)^3/6D^2$, and

$$\rho=\frac{\Delta^2\Omega m^2(kT)^2}{144\pi\hbar^3Sn_e^2e^2D^2}. \tag{2}$$

**Q:** You extended the integral to $q=0$. Don't the two Fermi surfaces have different radii?

**A:** They do, and that limits (2). The smallest connecting wavevector is $q_0=k_{F\uparrow}-k_{F\downarrow}$. The quadratic law needs $kT\gg Dq_0^2$, as well as $kT$ small compared with the magnon energy at the largest connecting wavevector. With sharp surfaces and $x_0=Dq_0^2/kT$, the lower limit becomes $x_0$. For small $x_0$ the integrand starts at one, so the relative loss is $3x_0/\pi^2$. For large $x_0$ the integral is close to $(x_0^2+2x_0+2)e^{-x_0}$.

Take a weakly split comparison ferromagnet with $\Delta=0.10$ eV, majority Fermi energy $2.00$ eV, $D=5.0$ meV nm², $S=2.5$ and $\Omega=0.045$ nm³. Its freeze-out temperature $Dq_0^2/k$ is 1.95 K. At 100 K the loss should be $3(0.0195)/\pi^2=0.6\%$, and the full integral (1) is indeed 0.994 of law (2). At 0.3 K, $x_0=6.5$ and the estimate is $57.3e^{-6.5}/(\pi^2/3)=0.026$, again matching the full integral.

So minority states at the Fermi level are necessary for this $T^2$ law, but not sufficient. The surfaces must also come close.

**Q:** Now remove the minority surface. Could a hot electron and a magnon share the cost of reaching the gap edge, so that neither pays the full Boltzmann factor?

**A:** They can share the energy, but the product of probabilities still contains the full cost. Measure $\varepsilon$ and $\varepsilon'=\varepsilon+\omega$ from the Fermi level. Detailed balance gives, for minority states above the gap,

$$f(\varepsilon)n[1-f(\varepsilon')]=f(\varepsilon')[1-f(\varepsilon)](1+n)\le e^{-\beta\varepsilon'}(1+n),\qquad\varepsilon'\ge\delta .$$

Integrating $e^{-\beta\varepsilon'}$ from $\delta$ upward gives $kT e^{-\beta\delta}$. This replaces $n(1+n)W_e$ in (1) by an upper bound, and the factors $\beta$ and $kT$ cancel:

$$\rho\le\frac{\Delta^2\Omega m^2}{24\pi^3\hbar^3Sn_e^2e^2}\,e^{-\delta/kT}\int_0^{q_{\max}}q^3(1+n)dq. \tag{3}$$

Here $q_{\max}$ is the largest magnon wavevector, set by the cell volume. The last integral tends to $q_{\max}^4/4$ as $T\to0$. Hence $\rho/T^2\to0$: no quadratic term is left.

If the nearest minority states are filled and lie below the Fermi level, the final state must first be emptied. Then $1-f(\varepsilon')\le e^{\beta\varepsilon'}\le e^{-\beta\delta}$, and the collision weight is at most $n e^{-\beta\delta}$. The gap suppresses that route too.

**Q:** Your ordinary ferromagnet can also freeze out. How do I know that the missing states, rather than momentum conservation, are decisive in the half-metal?

**A:** Remove momentum conservation, as a model of strong local disorder. Let the coupling and the mean squared momentum transfer be constants. The magnon density of states is proportional to $\sqrt\omega$, so

$$\rho\propto\beta\int d\omega\,\sqrt\omega\,n\int dE\,N_\uparrow(E)N_\downarrow(E+\omega)f(E)[1-f(E+\omega)].$$

With a minority pocket at the Fermi level, the densities of states are nearly constant over $kT$ and the inner integral is proportional to $\omega(1+n)$. This leaves $\beta\int\omega^{3/2}n(1+n)d\omega\propto T^{3/2}$. With a gap, the bound on the occupations still applies, since it never used momentum.

I compared a minority band starting 0.20 eV below the Fermi level with one starting 0.30 eV above it, holding the magnons, coupling and majority band fixed. The pocket gives an exponent of 1.51 near 100 K. At 100 K the gapped result is $6\times10^{-15}$ of the pocket result.

With momentum conservation restored, that same pocket has a freeze-out temperature of 1424 K, because the pocket is much smaller than the majority surface. At 100 K its one-magnon resistivity is $3\times10^{-4}$ of what (2) would give. A strongly split ferromagnet can thus lack the $T^2$ term without being a half-metal. A missing $T^2$ term alone does not establish half-metallicity.

**Q:** Put numbers on a possible interconnect material. What would I see between 20 K and room temperature?

**A:** Use rough parameters in the regime of a half-metallic Heusler conductor such as Co₂MnSi. Keep the majority Fermi energy, $D$, $S$ and $\Omega$ above, but set $\delta=0.30$ eV, so $\Delta=2.30$ eV. The carrier density is $6.42\times10^{21}$ cm⁻³, against $1.237\times10^{22}$ cm⁻³ in the comparison ferromagnet.

First evaluate (2) for that ferromagnet at 100 K. From $k_{F\uparrow}=7.245$ nm⁻¹, $m/\hbar^2=k_{F\uparrow}^2/(2\times2.00\ \text{eV})=13.12$ eV⁻¹ nm⁻². With $\hbar/e^2=4108\ \Omega$ and $kT=8.617$ meV,

$$\rho=4108\,\frac{(0.10)^2(0.045)(13.12)^2(0.008617)^2}{144\pi(2.5)(12.37)^2(0.0050)^2}\ \Omega\,\text{nm}=5.5\times10^{-3}\ \Omega\,\text{nm}.$$

That is $5.5\times10^{-4}$ μΩ cm. The full integral (1) gives these one-magnon resistivities in μΩ cm:

| $T$ (K) | Ferromagnet | Half-metal |
|---|---|---|
| 20 | $2.1\times10^{-5}$ | $7\times10^{-75}$ |
| 100 | $5.4\times10^{-4}$ | $5\times10^{-14}$ |
| 300 | $4.9\times10^{-3}$ | $9\times10^{-4}$ |

**Q:** At 300 K they differ by less than a factor of six, although $e^{-\delta/kT}$ is only $9\times10^{-6}$. Is the protection failing?

**A:** The exponential is partly offset by the prefactor. The coupling factor $\Delta^2$ is $(2.30/0.10)^2=529$ times larger in the half-metal. The factor $1/n_e^2$ adds another $(12.37/6.42)^2=3.7$. Together they enhance the half-metal by about 2000. The remaining factor of about ten lies in the wavevector integral of (1): reaching the minority band takes a large $q$, where the weight $q^3$ is large. The table therefore compares temperature dependences, not equally coupled materials.

The exponential wins on cooling. Near 100 K the apparent activation energy is 0.304 eV, slightly above $\delta$. A prefactor $T^p$ would give $\delta+pkT$, so here $p\simeq0.4$. Near the minority band bottom, the sum over final wavevectors gives $T^{3/2}$ and the factor $\beta$ gives $T^{-1}$, so $p=1/2$ is expected if the other factors vary slowly.

A caution about the magnons: reaching the band bottom from the majority surface takes $q\simeq k_{F\uparrow}$, where $Dq^2\simeq0.26$ eV. A quadratic dispersion is doubtful that far out, so the half-metal prefactor is rough. The exponential bound on the occupations does not depend on that dispersion.

**Q:** Does an ideal half-metal then have no magnon resistivity at all at low temperature?

**A:** It still has two-magnon scattering. A majority electron can absorb magnon $\mathbf q$ and emit $\mathbf q'$, ending as a majority electron. A minority state may appear in between without having to lie at the Fermi level.

There are two contributions. Since $S_i^z=S-a_i^\dagger a_i$ and $s^z=1/2$, the direct term has amplitude $I/2N$. The second-order term has numerator $I^2S/2N=I\Delta/2N$ and energy denominator $-(\Delta+x)$, where $x=\varepsilon_{\mathbf k+\mathbf q}-\varepsilon_{\mathbf k}-\omega_{\mathbf q}$ uses the majority dispersion. The sum is

$$A=\frac{I}{2N}\left(1-\frac{\Delta}{\Delta+x}\right)=\frac{I}{2N}\frac{x}{\Delta+x}.$$

It vanishes as $q\to0$: a uniform rotation of all spins cannot scatter an electron. For small $q$, $x\simeq\hbar\mathbf v\cdot\mathbf q$ and $A\simeq\hbar\mathbf v\cdot\mathbf q/(2SN)$.

Insert this into the same momentum balance, with transfer $\mathbf Q=\mathbf q-\mathbf q'$. One change is needed: both electron states are now majority states, so a sum over all $\mathbf k,\mathbf q,\mathbf q'$ includes each collision and also its reverse. A factor $1/2$ counts each pair once. At low energy $\mathbf v$ is nearly perpendicular to $\mathbf Q$, so the azimuthal average of $(\mathbf v\cdot\mathbf q)^2$ is $v^2|\mathbf q\times\mathbf q'|^2/2Q^2$. The electron sum again supplies $m^2/(4\pi^2\hbar^4Q)$. With $w=\omega_q-\omega_{q'}$ and $\hbar k_F=mv$,

$$\rho_2=\frac{\hbar k_F^2\Omega^2\beta}{48\pi S^2n_e^2e^2(2\pi)^6}\int d^3q\,d^3q'\frac{|\mathbf q\times\mathbf q'|^2}{2Q}\frac{n_q(1+n_{q'})w}{1-e^{-\beta w}}.$$

Scale both wavevectors by $\sqrt{kT/D}$. The measures give six powers of $q$ and the next factor three, hence $T^{9/2}$. The factor $w$ gives $T$, which cancels $\beta$. So $\rho_2\propto T^{9/2}$.

For our parameters this law gives $4\times10^{-8}$ μΩ cm at 20 K. Keeping the full amplitude and angles gives an exponent of 4.51 between 1 and 2 K. At 100 K that fuller integral is 1.5 times the law, and the excess grows with temperature. The denominator $\Delta+x$ reaches zero near $q=8.3$ nm⁻¹, where this second-order amplitude breaks down. At 300 K the full amplitude gives roughly ten times the law's $7.6\times10^{-3}$ μΩ cm, the exact factor depending on the level broadening assumed, so the law is not a prediction there.

**Q:** What would spoil this in a real film, and would the missing term help my line resistance?

**A:** Spin-orbit coupling spoils the selection rule directly. If its energy is $\xi$, a majority state acquires a minority amplitude of order $\xi/\Delta$. A one-magnon transition between two mostly majority states then has effective coupling $\Delta(\xi/\Delta)=\xi$. Replacing $\Delta$ by $\xi$ in (2), with the half-metal density, estimates the restored $T^2$ term, provided that the mixing does not cancel at small $q$. For a rough $\xi=50$ meV it is $5\times10^{-4}$ μΩ cm at 100 K. This is ten orders of magnitude above the ideal one-magnon value, and about nine times the two-magnon law.

That proviso matters for Co₂MnSi, whose ideal crystal has an inversion centre. A long-wavelength magnon tilts the magnetization, so its coupling measures how a band energy changes with the tilt. To first order in $\xi$, that change is proportional to the band's orbital moment, which vanishes for a nondegenerate band in such a crystal. The coupling left at $q\to0$ is of order $\xi^2$ divided by a band spacing. A part linear in $\xi$ survives only in proportion to $q$, and its square adds a power of $T$, giving $T^3$. Structure or interfaces that break inversion symmetry restore a coupling linear in $\xi$ at $q\to0$, but its size is $\xi$ times about half the band's transverse orbital moment in units of $\hbar$, which can be far below one. The value above is therefore an upper estimate of the $T^2$ term even for such a film, and more so for the ideal bulk compound.

Phonons matter far more for the line. I size them with the Bloch–Grüneisen formula,

$$\rho_{ph}=\frac{m}{n_ee^2}\frac{2\pi\lambda kT}{\hbar}\,4\left(\frac T\Theta\right)^4\int_0^{\Theta/T}\frac{x^5dx}{(e^x-1)(1-e^{-x})},$$

whose last factors tend to one at high $T$. Rough values $\lambda=0.20$ and $\Theta=500$ K give 2.9 μΩ cm at 100 K and 23 μΩ cm at 300 K. The comparison ferromagnet's $4.9\times10^{-3}$ μΩ cm is negligible beside this, but its coupling is weak. With the same majority band and $\Delta=1.5$ eV, near the splitting where it peaks, (1) gives 1.25 μΩ cm at 300 K, about 5% of the phonon value above. In this two-band model, then, suppressing one-magnon scattering saves a few percent of the room-temperature line resistance. A real ferromagnet whose Fermi surfaces come close despite a large splitting is not bound by that figure: law (2) with the half-metal's coupling and density would give about 10 μΩ cm.

As for the real compound, the chosen spin and cell volume suit Co₂MnSi, but one free-electron band does not represent its several $d$-derived bands, and the gap to the nearest minority edge is uncertain. Halving $\delta$ to 0.15 eV would raise the Boltzmann factor at 300 K from $9\times10^{-6}$ to $3\times10^{-3}$, but the resistivity (1) only about 40-fold, to 0.033 μΩ cm. The magnon needed to reach the minority band bottom then costs more than $\delta$, and the apparent activation energy near 100 K is 0.20 eV. The gap is a lower bound on the activation energy, not always its value. Atomic disorder or an interface that puts minority states at the Fermi level removes the premise altogether. Thermal magnons reduce the model's magnetization by 1.2% at 300 K, so the nearly saturated starting state remains reasonable there.

For a low-temperature measurement, then, a small $T^2$ term does not by itself rule out a minority gap, since spin-orbit mixing or electron–electron scattering can produce one. The ideal statement is narrower: with spin conserved and the gap intact, first-order one-magnon scattering is activated.

## Computed results

The two-magnon column below counts each collision and its reverse separately, without the factor $1/2$ in $\rho_2$. Its values are therefore twice those of the law derived above. The two-magnon exponent and the full/law ratios are unaffected.

```
Rough regime: half-metallic Heusler, such as Co2MnSi
Majority Fermi energy: 2.00 eV
Half-metal minority gap delta: 0.30 eV
Half-metal splitting: 2.30 eV
Comparison ferromagnet splitting: 0.10 eV
Magnon stiffness: 5.0 meV nm^2
Local spin: 2.5; cell volume: 0.045 nm^3
Majority Fermi wavevector: 7.245 nm^-1
Half-metal carrier density: 6.423e+21 cm^-3
Ferromagnet carrier density: 1.237e+22 cm^-3
Ferromagnet surface separation q0: 0.1835 nm^-1
Ferromagnet freeze-out temperature: 1.95 K
Ferromagnet exponent near 100 K: 2.0060
Full integral / T^2 law at 100 K: 0.9941
Full integral / T^2 law at 0.3 K: 0.0264
Half-metal activation near 100 K: 0.3036 eV
Thermal energy at 100 K: 8.617 meV
Boltzmann factor exp(-delta/kT), 100 K: 7.597e-16
Boltzmann factor exp(-delta/kT), 300 K: 9.125e-06
Minority-pocket splitting: 1.80 eV
Minority-pocket freeze-out temperature: 1424 K
Pocket integral / T^2 law at 100 K: 2.947e-04
No momentum rule, pocket exponent: 1.5110
No momentum rule, gap/pocket at 100 K: 6.088e-15
One-magnon resistivity, micro-ohm cm:
T (K)   ferromagnet   half-metal
 20     2.121e-05     7.235e-75
 50     1.350e-04     2.601e-29
100     5.433e-04     4.675e-14
200     2.180e-03     2.243e-06
300     4.909e-03     8.763e-04
Neglected half-metal terms, micro-ohm cm:
T (K)   two-magnon law   spin-orbit   phonon
 20     7.755e-08        2.027e-05    2.317e-03
100     1.084e-04        5.068e-04    2.924e+00
300     1.520e-02        4.561e-03    2.346e+01
Two-magnon exponent, 1 to 2 K: 4.5056
Two-magnon full/law at 2 K: 1.0064
Two-magnon full/law at 100 K: 1.5095
Rough spin-orbit energy: 50 meV
Spin-orbit weight (xi/Delta)^2: 4.726e-04
Rough phonon coupling: 0.20; Debye: 500 K
Magnetization loss at 300 K: 1.24 percent
Chemical-potential shift scale, 300 K: 0.275 meV
Largest phase-space test error: 0.23 percent
```
